# What an in-phase meander wavelength reveals about surface transport: a program that tests the result

```python
# RESULT UNDER TEST
# One-sided, desorption-free step flow: the fastest in-phase meander wavelength
# gives only the product P = D * c_eq * Gamma,
#   P = F * l * lambda^2 * H(k) / (4 pi^2),   k = 2 pi l / lambda,
#   H = (sinh k cosh k - sinh k + k) / (3 sinh k cosh k + k).
# D: adatom diffusivity, c_eq: equilibrium adatom density, Gamma: capillary length,
# F: atoms landing per area and time, l: terrace width.
# The formulas are compared with a collocation solution of the diffusion problem
# on a terrace with curved edges, in which D, c_eq and Gamma enter separately.
# Lengths are in nm, times in s, energies in eV.
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import minimize_scalar


def step_motion(D, c_eq, gamma, flux, width, q, amp, phase=0.0,
                barrier_length=np.inf, edge=0.0, exponential=False, modes=8):
    """Return x and the step velocity divided by the area per atom."""
    count = 4 * modes
    x = np.arange(count) * 2 * np.pi / (q * count)

    def edge_shape(shift):
        height = amp * np.cos(q * x + shift)
        slope = -amp * q * np.sin(q * x + shift)
        curvature = q**2 * height / (1 + slope**2)**1.5
        return height, slope, curvature

    def basis(z):
        value, d_x, d_z = [np.ones(count), z], [0 * z, 0 * z], [0 * z, np.ones(count)]
        for n in range(1, modes + 1):
            p = n * q
            for sign, decay in ((-1, np.exp(-p * z)), (1, np.exp(p * (z - width)))):
                value += [decay * np.cos(p * x), decay * np.sin(p * x)]
                d_x += [-p * decay * np.sin(p * x), p * decay * np.cos(p * x)]
                d_z += [sign * p * decay * np.cos(p * x), sign * p * decay * np.sin(p * x)]
        return np.array(value).T, np.array(d_x).T, np.array(d_z).T

    def equilibrium(curvature):
        if exponential:
            return c_eq * np.exp(gamma * curvature)
        return c_eq * (1 + gamma * curvature)

    low, slope_low, curv_low = edge_shape(0.0)
    up, slope_up, curv_up = edge_shape(phase)
    up = up + width
    val_low, dx_low, dz_low = basis(low)
    val_up, dx_up, dz_up = basis(up)
    grad_low = dz_low - slope_low[:, None] * dx_low
    grad_up = dz_up - slope_up[:, None] * dx_up
    norm_up = np.sqrt(1 + slope_up**2)
    inv = 1 / barrier_length
    # particular solution of D * laplacian(c) = -flux is -flux z^2 / (2 D)
    part_low, part_up = -flux * low**2 / (2 * D), -flux * up**2 / (2 * D)
    matrix = np.vstack([val_low, grad_up / norm_up[:, None] + inv * val_up])
    rhs = np.concatenate([
        equilibrium(curv_low) - part_low,
        flux * up / D / norm_up + inv * (equilibrium(curv_up) - part_up)])
    coef = np.linalg.lstsq(matrix, rhs, rcond=None)[0]
    velocity = D * (grad_low @ coef) - flux * low
    if np.isfinite(barrier_length):
        assert phase == 0.0
        velocity = velocity - (D * (grad_up @ coef) - flux * up)
    if edge:
        wave = 1j * q * np.fft.fftfreq(count, 1 / count)

        def derivative(f):
            return np.fft.ifft(wave * np.fft.fft(f)).real
        velocity = velocity + edge * derivative(
            derivative(curv_low) / np.sqrt(1 + slope_low**2))
    return x, velocity


def growth(q, product, flux, width, **options):
    """Numerical growth rate of a small meander, per area per atom."""
    amp = 1e-3 * width
    x, velocity = step_motion(1.0, 1.0, product, flux, width, q, amp, **options)
    return 2 * np.mean(velocity * np.cos(q * x)) / amp


def h_factor(k):
    sc = np.sinh(k) * np.cosh(k)
    return (sc - np.sinh(k) + k) / (3 * sc + k)


def recover(flux, width, wavelength):
    k = 2 * np.pi * width / wavelength
    return flux * width * wavelength**2 * h_factor(k) / (4 * np.pi**2)


def edge_weight(k):
    return 4 * k * np.cosh(k)**2 / (3 * np.sinh(k) * np.cosh(k) + k)


def fastest_wavelength(product, flux, width, guess, **options):
    q0 = 2 * np.pi / guess
    found = minimize_scalar(lambda q: -growth(q, product, flux, width, **options),
                            bounds=(0.3 * q0, 3 * q0), method="bounded",
                            options={"xatol": 1e-6 * q0})
    return 2 * np.pi / found.x


def product_at_peak(flux, width, wavelength, barrier_length):
    """Product that makes the numerical growth rate stationary at wavelength."""
    q = 2 * np.pi / wavelength
    h = 2e-3 * q
    slopes = [(growth(q + h, p, flux, width, barrier_length=barrier_length)
               - growth(q - h, p, flux, width, barrier_length=barrier_length)) / (2 * h)
              for p in (0.0, 1.0)]
    return slopes[0] / (slopes[0] - slopes[1])


# Dispersion relation, including phase shifts between neighbouring steps
worst = 0.0
for k in (0.3, 0.8, 1.5, 3.0):
    for phase in (0.0, 0.9, np.pi):
        formula = (np.cos(phase) / np.cosh(k) - 1) + (1 - 0.5 * k**2) * k * np.tanh(k)
        numeric = growth(k, 0.5, 1.0, 1.0, phase=phase)
        worst = max(worst, abs(numeric - formula) / max(1.0, abs(formula)))
assert worst < 1e-4  # finite amplitude leaves an error of order (q * amp)^2

# Uniqueness of the maximum and expansion of H, by symbolic algebra
K = sp.symbols("K", positive=True)
S, C = sp.sinh(K), sp.cosh(K)
top, bottom = S * C - S + K, 3 * S * C + K
from_derivative = 2 * top * bottom + K * (top * sp.diff(bottom, K) - sp.diff(top, K) * bottom)
sign_form = (6 * S**2 * C * (C - 1) + 6 * K * S * C - 3 * K * S * C**2
             + 2 * K**2 + 2 * K**2 * sp.cosh(2 * K) + K**2 * C)
assert sp.simplify(sp.expand((from_derivative - sign_form).rewrite(sp.exp))) == 0
top_poly = sp.expand(top.series(K, 0, 8).removeO() / K)
bottom_poly = sp.expand(bottom.series(K, 0, 8).removeO() / K)
expansion = sp.series(top_poly / bottom_poly, K, 0, 6).removeO()
assert sp.expand(expansion - sp.Rational(1, 4) - K**4 / 160) == 0
grid = np.linspace(0.2, 10, 500)
assert np.all(h_factor(grid) > 0.25) and np.all(h_factor(grid) < 1 / 3)
assert np.all(np.diff(h_factor(grid) / grid**2) < 0)

# Worked example: rough regime of vicinal Cu(100) near room temperature
spacing, layer_rate, width, wavelength, temperature = 0.26, 0.01, 2.0, 20.0, 300.0
area = spacing**2
flux = layer_rate / area
q = 2 * np.pi / wavelength
k = q * width
product = recover(flux, width, wavelength)
simple = flux * width * wavelength**2 / (16 * np.pi**2)
located = fastest_wavelength(product, flux, width, wavelength)
assert abs(located / wavelength - 1) < 1e-3
numeric_product = product_at_peak(flux, width, wavelength, np.inf)
assert abs(numeric_product / product - 1) < 1e-3
rate = area * growth(q, product, flux, width)
assert rate > 0

# Different factors with one product, at a finite meander amplitude
amplitude = 0.5
factor_sets = [(D, product / (D * gamma), gamma)
               for D, gamma in ((1e2, 1.0), (1e3, 3.0), (1e4, 10.0))]


def spread(exponential):
    runs = [step_motion(*f, flux, width, q, amplitude, exponential=exponential)[1]
            for f in factor_sets]
    return max(np.max(np.abs(r - runs[0])) for r in runs) / np.ptp(runs[0])


linear_spread, exponential_spread = spread(False), spread(True)
assert linear_spread < 1e-7
assert exponential_spread > 1e-3
D0, c0, g0 = factor_sets[0]
reference = step_motion(D0, c0, g0, flux, width, q, amplitude)[1]
doubled = step_motion(D0, 2 * c0, g0, flux, width, q, amplitude)[1]
doubled_change = np.max(np.abs(doubled - reference)) / np.ptp(reference)
assert doubled_change > 0.05
assert abs(np.mean(reference) / (flux * width) - 1) < 1e-6
finer = step_motion(D0, c0, g0, flux, width, q, amplitude, modes=12)[1]
mode_shift = abs(np.ptp(finer) / np.ptp(reference) - 1)
assert mode_shift < 1e-3

# Edge diffusion contaminates the inferred product by a weighted sum
edge_test = 0.5 * product * width
shifted = fastest_wavelength(product, flux, width, wavelength, edge=edge_test)
inferred = recover(flux, width, shifted)
weighted_sum = product + edge_weight(2 * np.pi * width / shifted) * edge_test / width
assert abs(inferred / weighted_sum - 1) < 2e-3

# A finite barrier length reduces the long-wave drive
small_k = 0.05
drive_ratio = growth(small_k, 0.0, 1.0, 1.0, barrier_length=3.0) / (small_k**2 / 2)
assert abs(drive_ratio - 3 / 4) < 5e-3  # next order in small_k is neglected

# Rough copper energies, used only to size neglected effects
thermal = constants.k * temperature / constants.e
attempt, hop, bond, edge_hop = 1e13, 0.5, 0.3, 0.3
step_barrier, adsorption = 0.12, 2.5
D_rough = attempt * area * np.exp(-hop / thermal)
terrace_path = D_rough * np.exp(-2 * bond / thermal) / area
edge_path = attempt * area * np.exp(-edge_hop / thermal) * np.exp(-bond / thermal) / spacing
edge_ratio = edge_path / (terrace_path * width)
terrace_share = 1 / (1 + edge_weight(k) * edge_ratio)
barrier_length = spacing * (np.exp(step_barrier / thermal) - 1)
finite_product = product_at_peak(flux, width, wavelength, barrier_length)
assert finite_product < product
kink_spacing = 0.5 * spacing * np.exp(0.5 * bond / thermal)
kink_ratio = kink_spacing**2 / (spacing * width)
square_density = quad(lambda z: (flux / D_rough * (width * z - z**2 / 2))**2, 0, width)[0]
nuclei = D_rough * square_density * wavelength / layer_rate
advection = area * flux * width**2 / D_rough
desorption = (width / spacing)**2 * np.exp(-(adsorption - hop) / thermal)

print(f"atomic spacing (rough): {spacing:.2f} nm")
print(f"deposition rate: {layer_rate:.3f} ML/s")
print(f"flux F: {flux:.4f} atoms/(nm^2 s)")
print(f"terrace width: {width:.1f} nm")
print(f"meander wavelength: {wavelength:.1f} nm")
print(f"temperature: {temperature:.0f} K")
print(f"k = 2 pi l / lambda: {k:.4f}")
print(f"H(k): {h_factor(k):.6f}")
print(f"recovered product P: {product:.4f} nm/s")
print(f"recovered product P, converted: {10 * product:.3f} angstrom/s")
print(f"long-wave rule for P: {simple:.4f} nm/s")
print(f"long-wave rule, relative error: {100 * (simple / product - 1):.3f} %")
print(f"P from numerical stationarity: {numeric_product:.4f} nm/s")
print(f"wavelength of numerical maximum: {located:.3f} nm")
print(f"largest dispersion error in tests: {worst:.1e}")
print(f"P change for +10% wavelength: {100 * (recover(flux, width, 1.1 * wavelength) / product - 1):.1f} %")
print(f"P change for +10% terrace width: {100 * (recover(flux, 1.1 * width, wavelength) / product - 1):.1f} %")
print(f"growth rate of fastest mode: {rate:.3e} 1/s")
print(f"layers grown per e-fold: {layer_rate / rate:.2f} ML")
for number, (D, c_eq, gamma) in enumerate(factor_sets, 1):
    print(f"set {number}: D {D:.0f} nm^2/s, c_eq {c_eq:.3e} nm^-2, Gamma {gamma:.0f} nm")
print(f"amplitude in factor test: {amplitude:.1f} nm")
print(f"velocity spread, linear capillary law: {linear_spread:.1e}")
print(f"velocity spread, exponential law: {exponential_spread:.3f}")
print(f"velocity change when P is doubled: {doubled_change:.3f}")
print(f"shift from 8 to 12 modes: {mode_shift:.1e}")
print(f"edge test, inferred P: {inferred:.4f} nm/s")
print(f"edge test, weighted sum: {weighted_sum:.4f} nm/s")
print(f"drive ratio at d = 3 l (long wave): {drive_ratio:.4f}")
print(f"rough attempt rate: {attempt:.0e} 1/s")
print(f"rough terrace hop barrier: {hop:.2f} eV")
print(f"rough bond energy: {bond:.2f} eV")
print(f"rough edge hop barrier: {edge_hop:.2f} eV")
print(f"rough extra barrier at step: {step_barrier:.2f} eV")
print(f"rough adsorption energy: {adsorption:.1f} eV")
print(f"rough terrace diffusivity: {D_rough:.3e} nm^2/s")
print(f"edge weight w at this k: {edge_weight(k):.4f}")
print(f"edge over terrace smoothing M/(P l): {edge_ratio:.2e}")
print(f"terrace share of inferred product: {terrace_share:.2e}")
print(f"M supplying 10% of the recovered P: {0.1 * product * width / edge_weight(k):.4f} nm^2/s")
print(f"barrier length d: {barrier_length:.2f} nm")
print(f"P if only this finite barrier is added: {finite_product:.4f} nm/s")
print(f"rough thermal kink spacing: {kink_spacing:.1f} nm")
print(f"closed kink barrier over step drive, evenly spaced kinks: {kink_ratio:.2e}")
print(f"nuclei per l x lambda cell per layer, if the capture factor is one: {nuclei:.3f}")
print(f"advection number V l / D: {advection:.1e}")
print(f"desorption chance per crossing: {desorption:.1e}")
print("no test failed")
```

Running it gives:

```
atomic spacing (rough): 0.26 nm
deposition rate: 0.010 ML/s
flux F: 0.1479 atoms/(nm^2 s)
terrace width: 2.0 nm
meander wavelength: 20.0 nm
temperature: 300 K
k = 2 pi l / lambda: 0.6283
H(k): 0.250841
recovered product P: 0.7519 nm/s
recovered product P, converted: 7.519 angstrom/s
long-wave rule for P: 0.7494 nm/s
long-wave rule, relative error: -0.335 %
P from numerical stationarity: 0.7519 nm/s
wavelength of numerical maximum: 20.000 nm
largest dispersion error in tests: 6.2e-06
P change for +10% wavelength: 20.9 %
P change for +10% terrace width: 10.2 %
growth rate of fastest mode: 9.272e-04 1/s
layers grown per e-fold: 10.79 ML
set 1: D 100 nm^2/s, c_eq 7.519e-03 nm^-2, Gamma 1 nm
set 2: D 1000 nm^2/s, c_eq 2.506e-04 nm^-2, Gamma 3 nm
set 3: D 10000 nm^2/s, c_eq 7.519e-06 nm^-2, Gamma 10 nm
amplitude in factor test: 0.5 nm
velocity spread, linear capillary law: 4.6e-14
velocity spread, exponential law: 0.219
velocity change when P is doubled: 0.520
shift from 8 to 12 modes: 9.7e-06
edge test, inferred P: 1.1749 nm/s
edge test, weighted sum: 1.1749 nm/s
drive ratio at d = 3 l (long wave): 0.7496
rough attempt rate: 1e+13 1/s
rough terrace hop barrier: 0.50 eV
rough bond energy: 0.30 eV
rough edge hop barrier: 0.30 eV
rough extra barrier at step: 0.12 eV
rough adsorption energy: 2.5 eV
rough terrace diffusivity: 2.693e+03 nm^2/s
edge weight w at this k: 1.1944
edge over terrace smoothing M/(P l): 3.26e+07
terrace share of inferred product: 2.57e-08
M supplying 10% of the recovered P: 0.1259 nm^2/s
barrier length d: 26.71 nm
P if only this finite barrier is added: 0.7016 nm/s
rough thermal kink spacing: 43.0 nm
closed kink barrier over step drive, evenly spaced kinks: 3.56e+03
nuclei per l x lambda cell per layer, if the capture factor is one: 0.069
advection number V l / D: 1.5e-05
desorption chance per crossing: 1.5e-32
no test failed
```
